# Thermal population of the T centre's upper exciton doublet

**Question.** An exciton bound to a T centre in silicon has two lowest levels, each a doublet, separated by 1.76 meV. At 4.2 K, how large is the population of the upper doublet compared with that of the lower one? How does the ratio scale with temperature and splitting, and when does it cease to be thermal?

**Answer.** The ratio is about 0.8 percent: for each thousand excitons in the lower doublet, about eight are in the upper. It follows

$$r\equiv\frac{N_1}{N_0}=e^{-\Delta/kT},$$

where $\Delta$ is the splitting, $T$ the lattice temperature and $k$ the Boltzmann constant. $N_0$ and $N_1$ count the excitons in both states of the lower and upper doublet. The formula assumes zero magnetic field and thermal equilibrium between the doublets.

The equilibrium is a conditional one. Creating the exciton takes roughly 935 meV, and at 4.2 K the corresponding Boltzmann factor is about $10^{-1122}$. Light or injected carriers make the excitons; the lattice then decides how those already present are shared between the levels.

## Why there is no degeneracy factor

In general the ratio of two level populations is $(g_1/g_0)e^{-\Delta/kT}$, with $g_0$ and $g_1$ the numbers of states in the levels. Here both numbers are two, for the following reason.

The bound exciton contains two electrons and a hole. The electrons pair into a spin singlet, so the angular momentum left over is that of the hole. A hole at the top of silicon's valence band has $J=3/2$ and hence four states. The low symmetry of the defect splits them. Time reversal changes the sign of $\mathbf J$, so without a magnetic field the splitting must come from terms even in $\mathbf J$. Within four states these reduce to a constant and a quadratic form,

$$H=\sum_{ij}Q_{ij}J_iJ_j,$$

with $Q$ real and symmetric. Its trace may be set to zero, because a part proportional to the unit matrix gives a multiple of $J^2=15/4$, which shifts all four states together.

Choose axes in which $Q$ is diagonal, with entries $q_x,q_y,q_z$ and $q_x+q_y=-q_z$. Then

$$q_xJ_x^2+q_yJ_y^2=-\frac{q_z}{2}(J_x^2+J_y^2)+\frac{q_x-q_y}{2}(J_x^2-J_y^2).$$

Substituting $J_x^2+J_y^2=15/4-J_z^2$ and adding $q_zJ_z^2$ gives

$$H=D\left(J_z^2-\tfrac54\right)+E(J_x^2-J_y^2),\qquad D=\tfrac32q_z,\quad E=\tfrac12(q_x-q_y).$$

The first term equals $+D$ for $m=\pm3/2$ and $-D$ for $m=\pm1/2$. In the second, $J_x^2-J_y^2=(J_+^2+J_-^2)/2$ changes $m$ by two. Raising from $-1/2$ to $1/2$ gives a factor 2, and from $1/2$ to $3/2$ a factor $\sqrt3$, so the matrix element of $J_+^2$ is $2\sqrt3$ and that of $J_x^2-J_y^2$ is $\sqrt3$. The step from $-3/2$ to $1/2$ gives the same value. The four states therefore fall into two separate pairs, $\{3/2,-1/2\}$ and $\{-3/2,1/2\}$, each with the matrix

$$\begin{pmatrix}D&\sqrt3E\\ \sqrt3E&-D\end{pmatrix}.$$

Its eigenvalues are $\pm\sqrt{D^2+3E^2}$. Each pair supplies one state at each energy, so there are two doublets and

$$\Delta=2\sqrt{D^2+3E^2}.$$

As a test, a random potential of this form, scaled to the required splitting, was diagonalized: its levels are $-0.880$, $-0.880$, $0.880$ and $0.880$ meV. Nuclear spins multiply the states of both doublets by the same number, provided that their couplings are small beside $kT$, and they cancel from the ratio.

## Where the exponential comes from

Let the exciton exchange energy with a large lattice, the total energy being fixed. When the exciton is in one particular state of energy $\epsilon$, the lattice has energy $E_{\rm tot}-\epsilon$ and can be in $\Omega(E_{\rm tot}-\epsilon)$ states. All joint states of the same total energy are taken as equally probable, so the probability of the exciton state is proportional to this number. Expanding its logarithm,

$$\ln\Omega(E_{\rm tot}-\epsilon)\simeq\ln\Omega(E_{\rm tot})-\epsilon\,\frac{d\ln\Omega}{dE}
=\ln\Omega(E_{\rm tot})-\frac{\epsilon}{kT},$$

where the last step is the definition of temperature. The first term is common to all exciton states, and two states separated by $\Delta$ have relative probability $e^{-\Delta/kT}$.

A countable model shows how large the lattice must be. Take $N$ equal oscillators sharing $q$ quanta, each quantum having energy $\Delta/8=0.220$ meV. The number of ways to share them is

$$\Omega(q)=\frac{(q+N-1)!}{q!\,(N-1)!}.$$

Lifting the exciton to the upper doublet removes eight quanta. Dividing the factorials,

$$\frac{\Omega(q-8)}{\Omega(q)}=\prod_{j=0}^{7}\frac{q-j}{q+N-1-j}.$$

Write $q=\bar nN$. For large $N$ each factor tends to $\bar n/(\bar n+1)$. This is the factor by which $\Omega$ falls when one quantum is removed, so by the definition of temperature it equals $e^{-\Delta/8kT}$. Eight factors give $e^{-\Delta/kT}$.

For finite $N$, expanding the logarithm of each factor to first order in $1/N$ gives the relative error

$$\frac1N\sum_{j=0}^{7}\left(-\frac{j}{\bar n}+\frac{j+1}{\bar n+1}\right)
=\frac1N\left(-\frac{28}{\bar n}+\frac{36}{\bar n+1}\right).$$

At 4.2 K, $\bar n=1.195$, and the error is about $-7/N$. Direct counting gives $-3.7$ percent for 200 oscillators, $-0.34$ percent for 2000 and $-0.04$ percent for 20000, each relative to $r$. Small departures from $-7/N$ are expected, since $q$ must be rounded to a whole number and higher orders were dropped. For a crystal with vastly more vibrations, this correction can be ignored.

## The numbers

The thermal energy at 4.2 K is

$$kT=0.086173\ \mathrm{meV/K}\times4.2\ \mathrm K=0.3619\ \mathrm{meV}.$$

The splitting is nearly five times larger:

$$\frac{\Delta}{kT}=\frac{1.76}{0.3619}=4.863,\qquad r=e^{-4.863}=0.00773.$$

The fraction of all excitons that sit in the upper doublet is a slightly different quantity,

$$\frac{N_1}{N_0+N_1}=\frac{r}{1+r}=0.00767.$$

The two differ by about $r^2$, and both round to 0.8 percent. They part company at higher temperature, where $r$ tends to 1 and the fraction, with two doublets alone, to one half.

## Scaling with temperature and splitting

Since $\ln r=-\Delta/kT$, differentiation gives

$$\frac{d\ln r}{dT}=\frac{\Delta}{kT^2},\qquad
\frac{d\ln r}{d\Delta}=-\frac1{kT}.$$

At the stated conditions these slopes are 1.158 per kelvin and $-2.763$ per meV. The first can be read as an amplification: a small fractional error in $T$ becomes a fractional error in $r$ that is $\Delta/kT=4.9$ times larger. If the sample is 0.1 K warmer than the thermometer reads, with $\Delta$ held fixed, the ratio rises from 0.773 to 0.865 percent, an increase of 12 percent of its value.

With $T$ fixed, a splitting smaller by 0.05 meV raises $r$ to 0.887 percent, and one larger by 0.05 meV lowers it to 0.673 percent. The changes, $+14.8$ and $-12.9$ percent of $r$, are unequal because the dependence is exponential.

With the splitting held at 1.76 meV, the temperature dependence is steep:

| $T$ (K) | $N_1/N_0$ (percent) |
|---|---|
| 1.5 | 0.00012 |
| 3.0 | 0.11 |
| 4.2 | 0.77 |
| 10 | 13 |
| 20 | 36 |

Halving the temperature doubles the exponent and so squares the ratio. The first two rows show this: $0.0011^2=1.2\times10^{-6}$, or 0.00012 percent. In the opposite limit, $kT\gg\Delta$, the exponential becomes $1-\Delta/kT$ and the dependence is gentle. The ratio reaches 1 percent when $\Delta/kT=\ln100$, which gives $T=4.44$ K.

Further exciton levels do not enter $N_1/N_0$, but they reduce the fraction of excitons in each of the two doublets. A third doublet assumed to lie 5 meV above the lowest would hold $10^{-6}$ of the lowest doublet's population at 4.2 K, which is negligible here. At 20 K, where $kT$ is about 1.7 meV, the same level would hold about 5.5 percent, and a two-doublet fraction would need correction.

## How phonons establish the ratio

Suppose that the doublets exchange population by emitting or absorbing one phonon of energy $\Delta$. Let $n$ be the mean number of phonons in a mode of that energy. Emission is spontaneous or stimulated, while absorption needs a phonon already present, so the rates are

$$W_\downarrow=A(n+1),\qquad W_\uparrow=An,\qquad n=\frac1{e^{\Delta/kT}-1}.$$

The constant $A$ contains the coupling and the density of phonon modes. If nothing else acts, balance requires $N_0W_\uparrow=N_1W_\downarrow$, and hence

$$\frac{N_1}{N_0}=\frac{n}{n+1}=e^{-\Delta/kT}.$$

The last equality follows from $n+1=e^{\Delta/kT}/(e^{\Delta/kT}-1)$. At 4.2 K, $n=0.007789$ and $n/(n+1)=0.00773$, as before. The coupling cancels: it sets how quickly equilibrium is reached, not where it lies.

The two rates behave differently on cooling. Downward relaxation tends to the constant $A$, because spontaneous emission needs no thermal phonons. Upward transfer dies away as $Ae^{-\Delta/kT}$.

## When the exciton decays too soon

An exciton lives for a finite time $\tau$, taken first as equal in both doublets. Let excitons be created at a total rate $G$, a fraction $f$ of them in the upper doublet. Assume weak excitation, so that the light does not itself drive excitons between levels or saturate the centre. In the steady state the upper doublet obeys

$$fG+W_\uparrow N_0=\left(W_\downarrow+\frac1\tau\right)N_1.$$

Creation and decay must also balance overall, so $G=(N_0+N_1)/\tau$. Insert this, divide by $W_\downarrow$, and define $x=1/(W_\downarrow\tau)$, the relaxation time divided by the lifetime. Since $W_\uparrow/W_\downarrow=r$,

$$fx(N_0+N_1)+rN_0=(1+x)N_1.$$

Collecting the terms in $N_0$ and $N_1$ gives

$$\frac{N_1}{N_0}=\frac{r+fx}{1+(1-f)x}.$$

For fast relaxation, $x\to0$, this is the thermal ratio. For very slow relaxation, $x\to\infty$, it becomes $f/(1-f)$, which records how the excitons were fed and says nothing about temperature. If the lifetimes differ, the same algebra holds with the lower doublet's lifetime in the $x$ of the numerator and the upper doublet's in that of the denominator.

The two extreme ways of feeding differ greatly:

$$f=0:\quad \frac{N_1}{N_0}=\frac r{1+x},\qquad\qquad
f=1:\quad \frac{N_1}{N_0}=r+x.$$

When the lower doublet is fed, the relative error is about $x$. When the upper is fed, it is $x/r$, about 130 times larger at 4.2 K. The reason is that $r$ is small: excitons still on their way down add $x$ to the ratio, and this must be compared with $r$, not with 1.

Take a rough lifetime of 1000 ns. With a relaxation time of 0.1 ns, $x=10^{-4}$, and feeding the upper doublet gives $0.773+0.010=0.783$ percent. With 1 ns the result is 0.873 percent, which is 13 percent too high relative to $r$; feeding the lower doublet instead gives 0.772 percent. To keep the error below 1 percent of $r$ when the upper doublet is fed, the relaxation time must satisfy

$$\frac1{W_\downarrow}<0.01\,r\tau=0.01\times0.00773\times1000\ \mathrm{ns}=77\ \mathrm{ps}.$$

These relaxation times are chosen values, not predictions for the T centre. The formula was tested against a direct solution for all four spin states, with one state of each doublet fed and with unequal rates between individual states (shares of 0.7 and 0.3). For $f=0$, 0.4 and 1, and relaxation times of 0.01, 0.1 and 1 ns, the two agreed to better than one part in $10^8$.

Cooling makes the condition harder to meet. At 1.5 K the thermal ratio is $1.2\times10^{-6}$, while $x$ hardly changes because $W_\downarrow$ tends to a constant. Even a relaxation time of 0.01 ns, or $x=10^{-5}$, would then give $r+x\approx1.1\times10^{-5}$ with the upper doublet fed. That is about nine times the thermal value, so the ratio levels off and no longer serves as a thermometer.

## The effect of a magnetic field

A field splits each doublet. If the lower splits by $b_0$ and the upper by $b_1$, symmetrically about their centres, adding the two Boltzmann factors in each doublet gives

$$\frac{N_1}{N_0}=e^{-\Delta/kT}\,\frac{\cosh(b_1/2kT)}{\cosh(b_0/2kT)}
\simeq r\left[1+\frac{b_1^2-b_0^2}{8(kT)^2}\right].$$

The second form holds for splittings small beside $kT$. The linear terms cancel within each doublet, so the correction grows as the square of the field.

This expression omits the mixing of the two doublets by the field, which pushes their centres apart and so lowers the ratio. That shift also grows as the square of the field, and at 4.2 K it can be comparable with the correction shown, so it cannot be dropped even when the field is weak. A diagonalization of all four hole states includes both effects. For the random potential used above, a rough hole $g$ factor of 1.2 and 300 sampled field directions, the largest change of $r$ found was 0.034 percent of its value at 0.1 T and 3.4 percent at 1 T. Ten times the field gives about a hundred times the change, as expected. At 1 T the widest doublet splitting was 0.20 meV, already more than half of $kT$. These figures size the effect for one potential; they are not bounds for every orientation of a real centre.

## From populations to a real measurement

A spectrometer records light, not populations. If $\Gamma_0$ and $\Gamma_1$ are the radiative rates per exciton into the two measured lines, and both lines are collected equally well, then

$$\frac{I_1}{I_0}=\frac{N_1\Gamma_1}{N_0\Gamma_0}=r\,\frac{\Gamma_1}{\Gamma_0}.$$

A line ratio of 0.8 percent is therefore expected only if the radiative rates are equal. The temperature dependence is more robust: if the populations are thermal and $\Gamma_1/\Gamma_0$ does not vary with $T$, a plot of $\ln(I_1/I_0)$ against $1/T$ has slope $-\Delta/k$ whatever the value of that ratio. When the upper doublet is fed, the plot flattens on cooling once $x$ is no longer small beside $r$.

For the real T centre, an optical energy near 935 meV and a lifetime of the order of a microsecond are rough typical values, and 4.2 K is the temperature of liquid helium at atmospheric pressure. One assumption that can fail in a device is that the centre is as cold as the thermometer. Absorbed laser light can warm a thin silicon structure, and 0.1 K of warming already shifts the ratio by 12 percent of its value. Local strain alters $D$ and $E$, and through them $\Delta$; the 0.05 meV shift used above illustrates the sensitivity and is not a measured spread. An optical cavity that shortens the lifetime of both doublets tenfold would also shorten the permitted relaxation time tenfold, from 77 to about 8 ps, when the upper doublet is fed.

Warming by 0.1 K, or a shift of the splitting by 0.05 meV, is enough to change even the first digit of 0.77 percent. The splitting itself, quoted to 0.01 meV, leaves an uncertainty of about 1.4 percent of $r$ from rounding alone. For a centre at 4.2 K with a splitting of 1.76 meV, 0.8 percent is a fair statement of the estimate; the numerical output below gives more digits so that the arithmetic can be followed.

## Computed results

```
Splitting Delta: 1.76 meV
Temperature T: 4.2 K
Boltzmann constant k: 0.086173 meV/K
Thermal energy kT: 0.3619 meV
Delta/kT: 4.863
Population ratio N1/N0: 0.00773 = 0.773 percent
Upper-doublet share N1/(N0+N1): 0.767 percent
Hole levels in zero field (meV): -0.880 -0.880 0.880 0.880
Ratio from 4-state density matrix: 0.00773
Bath quantum: 0.220 meV, mean quanta per oscillator: 1.195
Counted ratio, bath of 200 oscillators: 0.007445 (off by -3.661 percent)
Counted ratio, bath of 2000 oscillators: 0.007702 (off by -0.343 percent)
Counted ratio, bath of 20000 oscillators: 0.007725 (off by -0.042 percent)
Phonon occupation n at Delta: 0.007789
Rate ratio n/(n+1): 0.00773
Exciton lifetime (rough): 1000 ns
Relaxation time 0.01 ns: N1/N0 = 0.773 percent (lower fed), 0.774 percent (upper fed)
Relaxation time 0.10 ns: N1/N0 = 0.773 percent (lower fed), 0.783 percent (upper fed)
Relaxation time 1.00 ns: N1/N0 = 0.772 percent (lower fed), 0.873 percent (upper fed)
Relaxation time for 1 percent error, upper fed: 77.3 ps
d ln r/dT: 1.158 per K
d ln r/dDelta: -2.763 per meV
Ratio if sample is 0.1 K warmer: 0.865 percent (change +12.0 percent of r)
Ratio if Delta shifts by -0.05 meV: 0.887 percent (change +14.8 percent of r)
Ratio if Delta shifts by +0.05 meV: 0.673 percent (change -12.9 percent of r)
Ratio at 1.5 K: 0.000122 percent
Ratio at 3.0 K: 0.11 percent
Ratio at 10.0 K: 13 percent
Ratio at 20.0 K: 36 percent
Temperature where ratio is 1 percent: 4.44 K
Linear hole g factor (rough): 1.2
Field 0.1 T: widest doublet splitting 0.0202 meV, largest change of r 0.034 percent
Field 1.0 T: widest doublet splitting 0.2023 meV, largest change of r 3.363 percent
Third doublet assumed at 5.0 meV: population relative to N0 1.0e-06
Optical gap (rough): 935 meV; log10 of exp(-gap/kT): -1122
```
